# Quasiparticle weight and mass in G0W0 on the imaginary axis: a program that tests the result

```python
"""G0W0 quasiparticle weight Z and effective mass m* of the 3D electron gas.

Result under test: with dW = W(q,i nu) - W(q,0), xi+- = q^2/2 +- q,
  S = d Im Sigma(kF,i w)/dw = -(1/4 pi^3) int q dq int_0^inf dnu
      dW [xi+/(nu^2+xi+^2) - xi-/(nu^2+xi-^2)],
  Z = 1/(1-S),   m*/m = (1-S)/(1+D),   D = d Sigma(k,0)/dk at kF,
where D is screened exchange plus a dynamic part built from the same dW.
Scaled units: momentum in kF, energy in hbar^2 kF^2/m (twice the Fermi
energy); lam = (4/(9 pi))^(1/3) rs = 1/(kF a0) is the coupling.
W is the RPA interaction, G0 the free propagator with its own Fermi energy.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

PI = np.pi
ALPHA = (4 / (9 * PI)) ** (1 / 3)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
TINY = 1e-30  # stands for zero frequency in the Lindhard function


def lindhard(q, nu):
    """F(q, i nu), equal to 1 for nu = 0 and q -> 0."""
    z, u = q / 2, nu / q
    size = u**2 + z**2
    log_term = np.log1p(4 * z / ((1 - z) ** 2 + u**2))
    full = 0.5 * (1 + (1 - z**2 + u**2) / (4 * z) * log_term
                  - u * (np.arctan((1 + z) / u) + np.arctan((1 - z) / u)))
    return np.where(size > 1e6, 1 / (3 * size), full)


def screening(lam, q, nu):
    """y = -v chi0, so that W = v/(1+y)."""
    return 4 * lam * lindhard(q, nu) / (PI * q**2)


def w_full(lam, q, nu):
    return 4 * PI * lam / q**2 / (1 + screening(lam, q, nu))


def w_corr(lam, q, nu):
    """W - v, written without cancellation."""
    y = screening(lam, q, nu)
    return -4 * PI * lam / q**2 * y / (1 + y)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def log_rule(lo, hi, step=0.3):
    """Trapezoid rule in s for an integral over t = exp(s)."""
    t = np.exp(np.arange(lo, hi, step))
    return t, step * t


def end_rule(a, b, step=0.06):
    """Double-exponential rule, tolerant of endpoint singularities."""
    s = np.arange(-3, 3 + step / 2, step)
    x = 1 / (1 + np.exp(-PI * np.sinh(s)))
    x_rest = 1 / (1 + np.exp(PI * np.sinh(s)))
    return a + (b - a) * x, (b - a) * step * PI * np.cosh(s) * x * x_rest


def subtracted_slopes(rs, n=80):
    """S, static part of D, dynamic part of D from the derived formulas."""
    lam = ALPHA * rs
    q1, w1 = gauss(0, 2, n)
    t, wt = gauss(0, 1, n)
    q = np.concatenate([q1, 2 / t])[:, None]
    wq = np.concatenate([w1, 2 * wt / t**2])[:, None]
    nu, wnu = log_rule(-25, 30)
    delta_w = w_full(lam, q, nu) - w_full(lam, q, TINY)
    xp, xm = q**2 / 2 + q, q**2 / 2 - q
    lp, lm = xp / (nu**2 + xp**2), xm / (nu**2 + xm**2)
    half_log = 0.5 * np.log1p(-2 * q**3 / (nu**2 + xp**2))
    weight = -wq * q * wnu * delta_w / (4 * PI**3)
    s_slope = np.sum(weight * (lp - lm))
    d_dyn = np.sum(weight * (-half_log + (1 - q) * lm - (1 + q) * lp))
    static_w = w_full(lam, q1, TINY)
    d_stat = np.sum(w1 * q1 * (1 - q1**2 / 2) * static_w) / (4 * PI**2)
    return s_slope, d_stat, d_dyn


def angular_log(k, q, omega):
    """Integral over cos(theta) of k q G0(k+q, i omega)."""
    xm, xp = ((q - k) ** 2 - 1) / 2, ((q + k) ** 2 - 1) / 2
    return np.log(1j * omega - xm) - np.log(1j * omega - xp)


def momentum_rule(k):
    edges = sorted({0.0, abs(k - 1.0), 2.0, k + 1.0})
    parts = [end_rule(a, b) for a, b in zip(edges[:-1], edges[1:])]
    t, wt = log_rule(-25, 12)
    parts.append((edges[-1] + t, wt))
    return [np.concatenate(p)[:, None] for p in zip(*parts)]


def sigma_c(rs, k, omega):
    """Unsubtracted correlation self-energy at i omega, omega >= 0."""
    lam = ALPHA * rs
    q, wq = momentum_rule(k)
    t, wt = log_rule(-28, 18)
    pieces = [(omega + t, wt, -t)]
    if omega > 0:
        nu, wnu = end_rule(0, omega)
        pieces.append((nu, wnu, omega - nu))
    total = 0
    for nu, wnu, difference in pieces:
        logs = angular_log(k, q, omega + nu) + angular_log(k, q, difference)
        total += np.sum(wq * q * wnu * w_corr(lam, q, nu) * logs)
    return -total / (8 * PI**3 * k)


def sigma_x(rs, k):
    """Bare exchange self-energy."""
    if k == 1:
        return -ALPHA * rs / PI
    log_term = np.log(abs((1 + k) / (1 - k)))
    return -ALPHA * rs / PI * (1 + (1 - k**2) / (2 * k) * log_term)


def sigma_static(rs, k):
    return sigma_x(rs, k) + sigma_c(rs, k, 0.0).real


def rpa_energy(rs):
    """RPA correlation energy per electron in hartree."""
    lam = ALPHA * rs
    q, wq = momentum_rule(1.0)
    nu, wnu = log_rule(-28, 18)
    y = screening(lam, q, nu)
    value = np.sum(wq * q**2 * wnu * (np.log1p(y) - y))
    return 3 / (4 * PI) * value / lam**2


# Lindhard function against its integral over occupied states
p, wp = gauss(0, 1, 80)
x, wx = gauss(-1, 1, 80)
for q0, nu0 in [(0.5, 0.4), (1.7, 0.9), (3.0, 0.5)]:
    gap = p[:, None] * q0 * x + q0**2 / 2
    direct = np.sum(wp[:, None] * p[:, None]**2 * wx * gap
                    / (nu0**2 + gap**2))
    assert abs(direct - lindhard(q0, nu0)) < 1e-8

# Angular logarithm against direct integration, both signs of frequency
for k0, q0, om0 in [(1.1, 0.7, 0.3), (0.9, 1.5, -0.4)]:
    xi = (k0**2 + q0**2 + 2 * k0 * q0 * x - 1) / 2
    direct = k0 * q0 * np.sum(wx / (1j * om0 - xi))
    assert abs(direct - angular_log(k0, q0, om0)) < 1e-8

# All densities: derived slopes against differences of the raw self-energy
rows, dev_s, dev_d, dev_mu, dev_grid = [], [], [], [], []
STEP_W, STEP_K = 0.002, 0.004
for rs in range(1, 7):
    lam = ALPHA * rs
    s_slope, d_stat, d_dyn = subtracted_slopes(rs)
    fine = subtracted_slopes(rs, 160)
    dev_grid.append(np.max(np.abs(np.array(fine)
                                 - [s_slope, d_stat, d_dyn])))
    ratio = [sigma_c(rs, 1.0, w).imag / w for w in (STEP_W, 2 * STEP_W)]
    s_raw = 2 * ratio[0] - ratio[1]
    diff = [(sigma_static(rs, 1 + h) - sigma_static(rs, 1 - h)) / (2 * h)
            for h in (STEP_K, 2 * STEP_K)]
    d_raw = 2 * diff[0] - diff[1]
    dev_s.append(abs(s_raw - s_slope))
    dev_d.append(abs(d_raw - d_stat - d_dyn))
    # correlation part of the chemical potential from the energy
    h = 0.02 * rs
    e_c = rpa_energy(rs)
    slope_e = (rpa_energy(rs + h) - rpa_energy(rs - h)) / (2 * h)
    mu_energy = e_c - rs / 3 * slope_e
    mu_sigma = sigma_c(rs, 1.0, 0.0).real / lam**2
    dev_mu.append(abs(mu_energy - mu_sigma))
    d_all = d_stat + d_dyn
    z_weight = 1 / (1 - s_slope)
    mass = (1 - s_slope) / (1 + d_all)
    mass_shell = 1 / (1 + d_all + s_slope)
    shift = sigma_x(rs, 1) / lam**2 + mu_sigma
    rows.append((rs, 1 / lam, s_slope, d_stat, d_dyn, z_weight, mass,
                 mass_shell, shift))
    if rs == 4:
        example = (ratio, s_raw, diff, d_raw, e_c, mu_energy, mu_sigma)

print("Scaled energy unit: hbar^2 kF^2/m; scaled momentum unit: kF")
print("rs | kF (1/bohr) | S | D_static | D_dynamic (dimensionless)")
for r in rows:
    print(f"{r[0]} | {r[1]:.4f} | {r[2]:.4f} | {r[3]:.4f} | {r[4]:.4f}")
print("rs | Z | m*/m Dyson | m*/m on-shell | mu shift (hartree)")
for r in rows:
    print(f"{r[0]} | {r[5]:.4f} | {r[6]:.4f} | {r[7]:.4f} | {r[8]:.5f}")

ratio, s_raw, diff, d_raw, e_c, mu_energy, mu_sigma = example
print("Details at rs = 4:")
print(f"coupling lam = {ALPHA * 4:.5f} (dimensionless)")
print(f"Im Sigma/w at w = {STEP_W} (scaled): {ratio[0]:.5f}")
print(f"Im Sigma/w at w = {2 * STEP_W} (scaled): {ratio[1]:.5f}")
print(f"S extrapolated from these two: {s_raw:.5f}")
print(f"k-difference slope, step {STEP_K} kF: {diff[0]:.5f}")
print(f"k-difference slope, step {2 * STEP_K} kF: {diff[1]:.5f}")
print(f"D extrapolated from these two: {d_raw:.5f}")
print(f"RPA correlation energy per electron: {e_c:.6f} hartree")
print(f"mu_c from energy derivative: {mu_energy:.6f} hartree")
print(f"mu_c from self-energy at kF: {mu_sigma:.6f} hartree")
print(f"exchange part of mu shift: {-1 / (PI * ALPHA * 4):.6f} hartree")
print(f"total mu shift: {rows[3][8] * HARTREE_EV:.3f} eV")

# Without alignment the zero-frequency surface leaves kF
k_false = brentq(lambda k: k**2 / 2 + sigma_static(4, k) - 0.5, 1.05, 3.0)
assert k_false**3 > 1.1
print(f"unaligned Fermi momentum: {k_false:.4f} kF")
print(f"unaligned enclosed density: {k_false**3:.3f} times the true one")


# The isolated jump term diverges logarithmically at small momentum
def jump_term(q_min, lam):
    t, wt = gauss(np.log(q_min), np.log(2), 200)
    q = np.exp(t)
    return np.sum(wt * q**2 * w_corr(lam, q, TINY)) / (4 * PI**2)


lam4 = ALPHA * 4
jumps = [jump_term(c, lam4) for c in (1e-3, 1e-4)]
growth = jumps[1] - jumps[0]
assert abs(growth + lam4 / PI * np.log(10)) < 1e-4
print(f"jump term alone, cutoff 1e-3 kF: {jumps[0]:.4f}")
print(f"jump term alone, cutoff 1e-4 kF: {jumps[1]:.4f}")
print(f"growth per decade of cutoff: {growth:.4f}")

print("Largest deviations over the six densities:")
print(f"S, formula against raw differences: {max(dev_s):.1e}")
print(f"D, formula against raw differences: {max(dev_d):.1e}")
print(f"mu_c, self-energy against energy: {max(dev_mu):.1e} hartree")
print(f"slopes, 80 against 160 momentum nodes: {max(dev_grid):.1e}")

# Finite-difference remainders are of order step^2 log(step)
assert max(dev_s) < 1e-3
assert max(dev_d) < 1e-3
assert max(dev_mu) < 1e-5
assert max(dev_grid) < 1e-5
assert abs(rows[3][5] - 0.64) < 0.01
print("all good")
```

Output:

```
Scaled energy unit: hbar^2 kF^2/m; scaled momentum unit: kF
rs | kF (1/bohr) | S | D_static | D_dynamic (dimensionless)
1 | 1.9192 | -0.1627 | 0.0497 | 0.1462
2 | 0.9596 | -0.3086 | 0.0504 | 0.2659
3 | 0.6397 | -0.4436 | 0.0457 | 0.3724
4 | 0.4798 | -0.5706 | 0.0397 | 0.4704
5 | 0.3838 | -0.6913 | 0.0337 | 0.5622
6 | 0.3199 | -0.8066 | 0.0281 | 0.6493
rs | Z | m*/m Dyson | m*/m on-shell | mu shift (hartree)
1 | 0.8601 | 0.9722 | 0.9679 | -0.69827
2 | 0.7642 | 0.9941 | 0.9923 | -0.37497
3 | 0.6927 | 1.0180 | 1.0262 | -0.26352
4 | 0.6367 | 1.0401 | 1.0644 | -0.20619
5 | 0.5913 | 1.0597 | 1.1053 | -0.17093
6 | 0.5535 | 1.0770 | 1.1483 | -0.14690
Details at rs = 4:
coupling lam = 2.08425 (dimensionless)
Im Sigma/w at w = 0.002 (scaled): -0.57016
Im Sigma/w at w = 0.004 (scaled): -0.56968
S extrapolated from these two: -0.57064
k-difference slope, step 0.004 kF: 0.51008
k-difference slope, step 0.008 kF: 0.51002
D extrapolated from these two: 0.51014
RPA correlation energy per electron: -0.046806 hartree
mu_c from energy derivative: -0.053471 hartree
mu_c from self-energy at kF: -0.053470 hartree
exchange part of mu shift: -0.152722 hartree
total mu shift: -5.611 eV
unaligned Fermi momentum: 1.5157 kF
unaligned enclosed density: 3.482 times the true one
jump term alone, cutoff 1e-3 kF: -4.7064
jump term alone, cutoff 1e-4 kF: -6.2340
growth per decade of cutoff: -1.5276
Largest deviations over the six densities:
S, formula against raw differences: 3.9e-06
D, formula against raw differences: 3.8e-05
mu_c, self-energy against energy: 1.3e-06 hartree
slopes, 80 against 160 momentum nodes: 1.2e-09
all good
```
